# Direct and exchange coefficients of l^N l' from parent elements: verification in Python

```python
"""Coulomb coefficients of l^N l' from parent reduced matrix elements.

Result under test, for states |(L1 S1, l') L S> and |(L1' S1', l') L S>:
  f_k = delta(S1,S1') c_k(l,l) c_k(l',l') W_k <U^k>
  g_k = -c_k(l,l')^2 sum_r (-1)^r (2r+1) {l l r; l' l' k} W_r
        * [ delta(S1,S1') <U^r>/2 + sqrt(6) X <V^(1r)> ]
  W_r = (-1)^(L1'+l'+L) {L l' L1; r L1' l'}
  X   = (-1)^(S1'+1/2+S) {S 1/2 S1; 1 S1' 1/2}
f_k, g_k multiply the Slater integrals F^k(l,l'), G^k(l,l').
U^k = sum_i u^k(i), V^(1k) = sum_i s(i) u^k(i), <l||u^k||l> = 1,
c_k(a,b) = <a||C^k||b>, all in the Edmonds convention.
The independent side uses Slater determinants and angular quadrature.
"""
from functools import lru_cache
from itertools import combinations
from math import factorial, pi, sqrt

import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.special import lpmv
from sympy.physics.wigner import clebsch_gordan, wigner_3j, wigner_6j


def half(x):
    return sp.Rational(int(round(2 * x)), 2)


def phase(x):
    return -1 if int(round(x)) % 2 else 1


@lru_cache(None)
def cg(j1, j2, j, m1, m2, m):
    return float(clebsch_gordan(*map(half, (j1, j2, j, m1, m2, m))))


@lru_cache(None)
def threej(*args):
    return wigner_3j(*map(half, args))


@lru_cache(None)
def sixj(*args):
    return wigner_6j(*map(half, args))


# ---------- derived formulas ----------
def c_red(a, k, b):
    root = sp.sqrt((2 * a + 1) * (2 * b + 1))
    return phase(a) * root * threej(a, k, b, 0, 0, 0)


def scalar_factor(j_bra, j_ket, j_outer, j_total, rank):
    return phase(j_ket + j_outer + j_total) * sixj(
        j_total, j_outer, j_bra, rank, j_ket, j_outer)


def direct_coefficient(k, l, lo, A, B, L, U):
    if A[1] != B[1]:
        return sp.Integer(0)
    return (c_red(l, k, l) * c_red(lo, k, lo)
            * scalar_factor(A[0], B[0], lo, L, k) * U(k, A, B))


def exchange_parts(k, l, lo, A, B, L, S, U, V):
    parts = []
    spin = scalar_factor(A[1], B[1], 0.5, S, 1)
    for r in range(2 * min(l, lo) + 1):
        bracket = sp.sqrt(6) * spin * V(r, A, B)
        if A[1] == B[1]:
            bracket += U(r, A, B) / 2
        parts.append(-c_red(l, k, lo)**2 * phase(r) * (2 * r + 1)
                     * sixj(l, l, r, lo, lo, k)
                     * scalar_factor(A[0], B[0], lo, L, r) * bracket)
    return parts


def pair_U(l, k, A, B):
    if A[1] != B[1]:
        return sp.Integer(0)
    return pair_orbital(l, k, A, B)


def pair_orbital(l, k, A, B):
    root = sp.sqrt((2 * A[0] + 1) * (2 * B[0] + 1))
    return 2 * phase(A[0] + k) * root * sixj(l, A[0], l, B[0], l, k)


def pair_V(l, k, A, B):
    root = sp.sqrt(half(2 * A[1] + 1) * half(2 * B[1] + 1))
    return (pair_orbital(l, k, A, B) * phase(A[1]) * root
            * sixj(0.5, A[1], 0.5, B[1], 0.5, 1) * sp.sqrt(sp.Rational(3, 2)))


# ---------- determinants and coupled states ----------
def make_orbitals(l, lo):
    return [(shell, ll, m, s) for shell, ll in ((0, l), (1, lo))
            for m in range(-ll, ll + 1) for s in (-0.5, 0.5)]


def flip(mask, p):
    sign = -1 if bin(mask & ((1 << p) - 1)).count("1") % 2 else 1
    return sign, mask ^ (1 << p)


def couple(parent, A, orbitals, shell, L, S, stretched=False):
    """Couple one more electron to all components of a parent term."""
    if stretched:
        components = [(L, S)]
    else:
        components = [(M, S - i) for M in range(-L, L + 1)
                      for i in range(int(round(2 * S)) + 1)]
    out = {}
    for M, Ms in components:
        vec = {}
        for p, (sh, ll, m, s) in enumerate(orbitals):
            if sh != shell or (M - m, Ms - s) not in parent:
                continue
            c = (cg(A[0], ll, L, M - m, m, M)
                 * cg(A[1], 0.5, S, Ms - s, s, Ms))
            if c == 0:
                continue
            for mask, x in parent[(M - m, Ms - s)].items():
                if not (mask >> p) & 1:
                    sign, new = flip(mask, p)
                    vec[new] = vec.get(new, 0.0) + sign * c * x
        out[(M, Ms)] = vec
    return out


def shell_terms(orbitals, l, N):
    """All terms of l^N; valid where each L,S occurs only once."""
    terms = {(0, 0): {(0, 0): {0: 1.0}}}
    for _ in range(N):
        new = {}
        for A, states in terms.items():
            for L in range(abs(A[0] - l), A[0] + l + 1):
                for S in sorted({abs(A[1] - 0.5), A[1] + 0.5}):
                    if (L, S) in new:
                        continue
                    cand = couple(states, A, orbitals, 0, L, S)
                    norm = sqrt(sum(x * x for x in cand[(L, S)].values()))
                    if norm > 1e-8:
                        new[(L, S)] = {
                            key: {d: x / norm for d, x in v.items()}
                            for key, v in cand.items()}
        terms = new
    return terms


def reduced_from_states(k, with_spin, A, B, terms, orbitals, l):
    """Reduced element from the zero components, by 3j orthogonality."""
    if not with_spin and A[1] != B[1]:
        return 0.0
    value = {}
    for p, (sh, ll, m, s) in enumerate(orbitals):
        if sh == 0:
            u0 = phase(l - m) * float(threej(l, k, l, -m, 0, m))
            value[p] = u0 * (s if with_spin else 1.0)
    total = 0.0
    for (M, Ms), bra in terms[A].items():
        if (M, Ms) not in terms[B] or (not with_spin and Ms != A[1]):
            continue
        weight = ((2 * k + 1) * phase(A[0] - M)
                  * float(threej(A[0], k, B[0], -M, 0, M)))
        if with_spin:
            weight *= (3 * phase(A[1] - Ms)
                       * float(threej(A[1], 1, B[1], -Ms, 0, Ms)))
        if weight == 0:
            continue
        ket = terms[B][(M, Ms)]
        total += weight * sum(
            x * ket.get(d, 0.0) * sum(v for p, v in value.items()
                                      if (d >> p) & 1)
            for d, x in bra.items())
    return total


NODES, WEIGHTS = np.polynomial.legendre.leggauss(14)


@lru_cache(None)
def theta(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    return norm * lpmv(a, l, NODES) * (phase(m) if m < 0 else 1)


def two_body_matrix(orbitals, basis, k, kind):
    n = len(orbitals)
    C = {q: np.zeros((n, n)) for q in range(-k, k + 1)}
    for a, (_, la, ma, sa) in enumerate(orbitals):
        for c, (_, lc, mc, sc) in enumerate(orbitals):
            q = ma - mc
            if sa == sc and abs(q) <= k:
                C[q][a, c] = sqrt(4 * pi / (2 * k + 1)) * 2 * pi * np.sum(
                    WEIGHTS * theta(la, ma) * theta(k, q) * theta(lc, mc))
    v = sum(phase(q) * np.einsum("ac,bd->abcd", C[q], C[-q]) for q in C)
    sh = np.array([o[0] for o in orbitals])
    a, b, c, d = np.ix_(sh, sh, sh, sh)
    if kind == "direct":
        keep = (a == c) & (b == d) & (a != b)
    elif kind == "exchange":
        keep = (a == d) & (b == c) & (a != b)
    else:
        keep = (a + b + c + d) == 0
    v = v * keep
    v = v - v.transpose(0, 1, 3, 2)
    links = {}
    for i, j, p, q in np.argwhere(np.abs(v) > 1e-13).tolist():
        if i < j and p < q:
            links.setdefault((p, q), []).append((i, j, v[i, j, p, q]))
    index = {det: i for i, det in enumerate(basis)}
    H = np.zeros((len(basis), len(basis)))
    for det, col in index.items():
        occupied = [p for p in range(n) if (det >> p) & 1]
        for p, q in combinations(occupied, 2):
            s1, d1 = flip(det, p)
            s2, d2 = flip(d1, q)
            for i, j, x in links.get((p, q), []):
                if (d2 >> i) & 1 or (d2 >> j) & 1:
                    continue
                s3, d3 = flip(d2, j)
                s4, d4 = flip(d3, i)
                H[index[d4], col] += s1 * s2 * s3 * s4 * x
    return H


def determinant_basis(l, N, lo):
    nc, no = 2 * (2 * l + 1), 2 * (2 * lo + 1)
    return [sum(1 << p for p in core) | (1 << (nc + o))
            for core in combinations(range(nc), N) for o in range(no)]


def check_configuration(l, N, lo):
    """Compare every coefficient with determinants; return count, error."""
    orbitals = make_orbitals(l, lo)
    basis = determinant_basis(l, N, lo)
    index = {det: i for i, det in enumerate(basis)}
    terms = shell_terms(orbitals, l, N)
    U_tab, V_tab = {}, {}
    for A in terms:
        for B in terms:
            for r in range(2 * l + 1):
                U_tab[r, A, B] = reduced_from_states(
                    r, False, A, B, terms, orbitals, l)
                V_tab[r, A, B] = reduced_from_states(
                    r, True, A, B, terms, orbitals, l)
                if N == 2:
                    assert abs(U_tab[r, A, B]
                               - float(pair_U(l, r, A, B))) < 1e-10
                    assert abs(V_tab[r, A, B]
                               - float(pair_V(l, r, A, B))) < 1e-10

    def U(r, A, B):
        return U_tab[r, A, B]

    def V(r, A, B):
        return V_tab[r, A, B]

    coupled = {}
    for A, states in terms.items():
        for L in range(abs(A[0] - lo), A[0] + lo + 1):
            for S in sorted({abs(A[1] - 0.5), A[1] + 0.5}):
                vec = np.zeros(len(basis))
                result = couple(states, A, orbitals, 1, L, S, True)
                for det, x in result[(L, S)].items():
                    vec[index[det]] = x
                assert abs(vec @ vec - 1) < 1e-10
                coupled.setdefault((L, S), []).append((A, vec))
    jobs = [("direct", k) for k in range(0, 2 * min(l, lo) + 1, 2)]
    jobs += [("exchange", k) for k in range(abs(l - lo), l + lo + 1, 2)]
    count, worst = 0, 0.0
    for kind, k in jobs:
        H = two_body_matrix(orbitals, basis, k, kind)
        for (L, S), members in coupled.items():
            for A, bra in members:
                for B, ket in members:
                    explicit = bra @ H @ ket
                    if kind == "direct":
                        value = direct_coefficient(k, l, lo, A, B, L, U)
                    else:
                        value = sum(exchange_parts(
                            k, l, lo, A, B, L, S, U, V))
                        if N == 1:
                            pair = (phase(S) * c_red(l, k, lo)**2
                                    * sixj(l, lo, L, l, lo, k))
                            assert abs(explicit - float(pair)) < 1e-10
                    worst = max(worst, abs(explicit - float(value)))
                    count += 1
    assert worst < 1e-10, (l, N, lo, worst)
    return count, worst


for label, case in (("pd", (1, 1, 2)), ("p2d", (1, 2, 2)),
                    ("p3d", (1, 3, 2)), ("d2p", (2, 2, 1))):
    number, error = check_configuration(*case)
    print(f"{label}: {number} coefficients tested, max error {error:.0e}")

# ---------- application to p^2 d ----------
F2pp, F2pd, G1pd, G3pd = 0.20, 0.10, 0.06, 0.03
print(f"Input (Ha): F2pp={F2pp:.2f} F2pd={F2pd:.2f} "
      f"G1pd={G1pd:.2f} G3pd={G3pd:.2f}")
parents = [(1, 1), (2, 0), (0, 0)]


def name(L, S):
    return f"{int(round(2 * S + 1))}{'SPDFG'[L]}"


def Up(r, A, B):
    return pair_U(1, r, A, B)


def Vp(r, A, B):
    return pair_V(1, r, A, B)


def exact(x):
    return sp.radsimp(sp.expand(x))


print("c2(p,p)^2, c2(d,d)^2, c1(p,d)^2, c3(p,d)^2 =",
      *[exact(c_red(a, k, b)**2) for a, k, b in
        ((1, 2, 1), (2, 2, 2), (1, 1, 2), (1, 3, 2))])
core = {}
for A in parents:
    square_sum = sum(Up(2, A, B)**2 for B in parents) / (2 * A[0] + 1)
    core[A] = exact(c_red(1, 2, 1)**2 / 2
                    * (square_sum - sp.Rational(2, 3)))
print("F2pp coefficient:", *[f"{name(*A)} {core[A]};" for A in parents])

print("Parent elements <bra||U^r||ket>, <bra||V^(1r)||ket>:")
for i, A in enumerate(parents):
    for B in parents[i:]:
        for r in range(3):
            u, v = exact(Up(r, A, B)), exact(Vp(r, A, B))
            if u != 0 or v != 0:
                print(f"{name(*A)}-{name(*B)} r={r}: U={u}, V={v}")

print("Coefficients of F2pd, G1pd, G3pd:")
term_list = [(1, 1.5), (2, 1.5), (3, 1.5), (0, 0.5), (1, 0.5),
             (2, 0.5), (3, 0.5), (4, 0.5)]
matrices, members = {}, {}
for L, S in term_list:
    here = [A for A in parents if abs(A[0] - 2) <= L <= A[0] + 2
            and S in (abs(A[1] - 0.5), A[1] + 0.5)]
    H = np.zeros((len(here), len(here)))
    for i, A in enumerate(here):
        for j, B in enumerate(here):
            f2 = exact(direct_coefficient(2, 1, 2, A, B, L, Up))
            g1 = exact(sum(exchange_parts(1, 1, 2, A, B, L, S, Up, Vp)))
            g3 = exact(sum(exchange_parts(3, 1, 2, A, B, L, S, Up, Vp)))
            H[i, j] = F2pd * float(f2) + G1pd * float(g1) + G3pd * float(g3)
            if i == j:
                H[i, j] += F2pp * float(core[A])
            if i <= j:
                print(f"{name(L, S)} {name(*A)}-{name(*B)}: {f2}, {g1}, {g3}")
    assert np.allclose(H, H.T, atol=1e-12)
    matrices[L, S], members[L, S] = H, here

A, B = parents[0], parents[1]
spin_factor = exact(scalar_factor(A[1], B[1], 0.5, 0.5, 1))
print(f"2D 3P-1D, G1pd: spin factor X = {spin_factor}")
pieces = exchange_parts(1, 1, 2, A, B, 2, 0.5, Up, Vp)
for r in (1, 2):
    print(f" r={r}: {{1 1 r;2 2 1}}={exact(sixj(1, 1, r, 2, 2, 1))}, "
          f"W={exact(scalar_factor(A[0], B[0], 2, 2, r))}, "
          f"part={exact(pieces[r])}")

print("2D matrix (Ha), order 3P 1D 1S:")
for row in matrices[2, 0.5]:
    print(" ", *[f"{x:9.6f}" for x in row])
for L in (1, 3):
    H = matrices[L, 0.5]
    print(f"{name(L, 0.5)} (Ha): diagonal {H[0, 0]:.6f} {H[1, 1]:.6f}, "
          f"coupling {H[0, 1]:.6f}")

levels, all_values, uncoupled = [], [], []
for (L, S), H in matrices.items():
    energies, vectors = np.linalg.eigh(H)
    degeneracy = int(round((2 * L + 1) * (2 * S + 1)))
    for i, energy in enumerate(energies):
        levels.append((energy, L, S, vectors[:, i]**2))
        all_values += [energy] * degeneracy
        uncoupled += [H[i, i]] * degeneracy

orbitals = make_orbitals(1, 2)
basis = determinant_basis(1, 2, 2)
full = (F2pp * two_body_matrix(orbitals, basis, 2, "core")
        + F2pd * two_body_matrix(orbitals, basis, 2, "direct")
        + G1pd * two_body_matrix(orbitals, basis, 1, "exchange")
        + G3pd * two_body_matrix(orbitals, basis, 3, "exchange"))
reference = np.linalg.eigvalsh(full)
assert len(all_values) == len(reference) == 150
assert np.max(np.abs(np.sort(all_values) - reference)) < 1e-10
neglect = np.max(np.abs(np.sort(uncoupled) - reference))
assert neglect > 1e-4

average = np.mean(all_values)
average_formula = (
    -0.6 * float(threej(1, 2, 1, 0, 0, 0))**2 * F2pp
    - float(threej(1, 1, 2, 0, 0, 0))**2 * G1pd
    - float(threej(1, 3, 2, 0, 0, 0))**2 * G3pd)
assert abs(average - average_formula) < 1e-10

levels.sort(key=lambda item: item[0])
hartree_ev = physical_constants["Hartree energy in eV"][0]
print("Levels: E (Ha), height above lowest (eV), parent weights:")
for energy, L, S, weights in levels:
    text = " ".join(f"{name(*A)}:{w:.3f}"
                    for A, w in zip(members[L, S], weights))
    print(f"{name(L, S)} {energy:9.6f} "
          f"{(energy - levels[0][0]) * hartree_ev:7.4f} {text}")
print(f"Configuration average {average:.6f} Ha")
print("success")
```

Printed output:

```
pd: 24 coefficients tested, max error 1e-15
p2d: 88 coefficients tested, max error 2e-15
p3d: 136 coefficients tested, max error 4e-15
d2p: 164 coefficients tested, max error 3e-15
Input (Ha): F2pp=0.20 F2pd=0.10 G1pd=0.06 G3pd=0.03
c2(p,p)^2, c2(d,d)^2, c1(p,d)^2, c3(p,d)^2 = 6/5 10/7 2 9/7
F2pp coefficient: 3P -1/5; 1D 1/25; 1S 2/5;
Parent elements <bra||U^r||ket>, <bra||V^(1r)||ket>:
3P-3P r=0: U=2, V=sqrt(6)
3P-3P r=1: U=1, V=sqrt(6)/2
3P-3P r=2: U=-1, V=-sqrt(6)/2
3P-1D r=1: U=0, V=-sqrt(5)/2
3P-1D r=2: U=0, V=-3/2
3P-1S r=1: U=0, V=1
1D-1D r=0: U=2*sqrt(15)/3, V=0
1D-1D r=1: U=sqrt(5), V=0
1D-1D r=2: U=sqrt(21)/3, V=0
1D-1S r=2: U=2*sqrt(3)/3, V=0
1S-1S r=0: U=2*sqrt(3)/3, V=0
Coefficients of F2pd, G1pd, G3pd:
4P 3P-3P: -1/5, 4/15, -9/35
4D 3P-3P: 1/5, -2/5, -9/35
4F 3P-3P: -2/35, -2/5, -18/245
2S 1D-1D: 2/5, -1/15, -9/35
2P 3P-3P: -1/5, -2/15, 9/70
2P 3P-1D: 0, 1/5, 9/70
2P 1D-1D: 1/5, 0, -3/14
2D 3P-3P: 1/5, 1/5, 9/70
2D 3P-1D: 0, 0, 3*sqrt(21)/98
2D 3P-1S: 0, -sqrt(3)/5, 3*sqrt(3)/35
2D 1D-1D: -3/35, 1/15, -69/490
2D 1D-1S: 4*sqrt(7)/35, -sqrt(7)/15, -3*sqrt(7)/245
2D 1S-1S: 0, -2/15, -3/35
2F 3P-3P: -2/35, 1/5, 9/245
2F 3P-1D: 0, -sqrt(6)/5, 6*sqrt(6)/245
2F 1D-1D: -8/35, 0, -3/49
2G 1D-1D: 4/35, -2/5, -3/245
2D 3P-1D, G1pd: spin factor X = -sqrt(6)/6
 r=1: {1 1 r;2 2 1}=-sqrt(5)/10, W=sqrt(21)/30, part=-sqrt(21)/20
 r=2: {1 1 r;2 2 1}=sqrt(21)/30, W=-1/10, part=sqrt(21)/20
2D matrix (Ha), order 3P 1D 1S:
  -0.004143  0.004208 -0.016331
   0.004208 -0.000796  0.018682
  -0.016331  0.018682  0.069429
2P (Ha): diagonal -0.064143 0.021571, coupling 0.015857
2F (Ha): diagonal -0.032612 -0.016694, coupling -0.027594
Levels: E (Ha), height above lowest (eV), parent weights:
4F -0.071918  0.0000 3P:1.000
2P -0.066982  0.1343 3P:0.969 1D:0.031
2F -0.053372  0.5047 3P:0.639 1D:0.361
4P -0.051714  0.5498 3P:1.000
4D -0.051714  0.5498 3P:1.000
2D -0.014104  1.5732 3P:0.529 1D:0.392 1S:0.080
2G -0.004939  1.8226 1D:1.000
2D  0.001763  2.0050 3P:0.438 1D:0.559 1S:0.002
2F  0.004066  2.0676 3P:0.361 1D:0.639
2P  0.024411  2.6213 3P:0.031 1D:0.969
2S  0.036286  2.9444 1D:1.000
2D  0.076831  4.0477 3P:0.033 1D:0.049 1S:0.918
Configuration average -0.026571 Ha
success
```
